\section*{Why semilocal Kohn-Sham levels miss image-charge gap narrowing near metals}

\section*{The question}

A molecule is brought towards a metal surface but kept far enough away that no orbitals mix and no charge is transferred. The energy needed to remove an electron from it drops, the energy gained by adding one rises, and a $GW$ calculation shows both changes. The Kohn-Sham eigenvalues of a semilocal functional, computed for the same neutral system, do not show this closing of the gap. Why, and how large is the missing shift?

Formulas are in Hartree atomic units; numbers are in eV and Å, with $e^2=14.40$ eV Å. The metal lies at low $z$ and the molecule at height $z$. Levels are measured from the vacuum level just outside the surface. The removal level is $-I=E(N)-E(N-1)$ and the addition level is $-A=E(N+1)-E(N)$.

\section*{The mechanism: the metal answers a charge}

A neutral molecule gives the metal little to screen. An ion attracts screening charge to the surface, and this lowers its energy. Removal and addition energies compare the neutral with an ion, so they contain the screening energy. An eigenvalue of the neutral is calculated in the potential of the neutral, where this screening charge is absent.

To find the screening energy, split the Coulomb potential of a unit charge outside the metal into waves along the surface. A component that reaches the metal as $e^{qz}$ returns as $-g(q)e^{-qz}$, which defines the static surface response $g(q)$. With
\begin{equation}
\frac{1}{|\mathbf r-\mathbf r'|}=\int\!\frac{d^2q}{(2\pi)^2}\,\frac{2\pi}{q}\,e^{i\mathbf q\cdot(\boldsymbol\rho-\boldsymbol\rho')}e^{-q|z-z'|}
\end{equation}
and $d^2q=2\pi q\,dq$, the induced interaction of the charge with itself is
\begin{equation}
W_{\rm ind}(z,z)=-\int_0^\infty dq\,g(q)\,e^{-2qz}.
\end{equation}
At large $z$ small $q$ dominates. For $q\to0$ the outside potential $\phi=e^{qz}-g e^{-qz}$ must become that of a uniform field, $\phi\propto z-z_0$. Its ratio to its own slope is then
\begin{equation}
\frac{\phi}{\phi'}\to\frac{(1-g)+qz(1+g)}{q(1+g)}=z+\frac{1-g}{q(1+g)}=z-z_0,
\end{equation}
so $g\simeq1+2qz_0$. Inserting this gives
\begin{equation}
W_{\rm ind}\simeq-\frac1{2z}-\frac{z_0}{2z^2}\simeq-\frac{1}{2(z-z_0)},
\end{equation}
where the neglected terms fall off at least as fast as $z^{-3}$.

The length $z_0$ is the centroid of the charge $\rho$ induced by the uniform field. Poisson's equation is $\phi''=-4\pi\rho$, and $\phi$ vanishes deep inside. Up to a point $b$ outside, where $\phi=C(z-z_0)$, integration by parts gives
\begin{equation}
\frac{\int z\rho\,dz}{\int\rho\,dz}=\frac{b\,\phi'(b)-\phi(b)}{\phi'(b)}=\frac{bC-C(b-z_0)}{C}=z_0 .
\end{equation}
For a smooth Thomas-Fermi surface with screening constant $2.0$ Å$^{-1}$ and width $0.15$ Å, the centroid is $z_0=-0.378$ Å. At $z=4$ Å the full integral gives $W_{\rm ind}=-1.646$ eV and the image formula $-1.645$ eV. Setting $z_0=0$ would give $-14.40/8=-1.80$ eV. The negative sign of $z_0$ belongs to this model; self-consistent jellium, where electrons spill out, puts the image plane outside the edge of the positive background.

\section*{The formula for the total energies}

Write $d=z-z_0$. When the molecule carries charge $Q'$, the induced potential acting on it is $-Q'/(2d)$. Charging it from zero to $Q$ therefore changes the energy by
\begin{equation}
\int_0^Q dQ'\left(-\frac{Q'}{2d}\right)=-\frac{Q^2}{4d}.
\end{equation}
The half relative to $W_{\rm ind}$ arises because the screening charge grows along with the charge that causes it. Both $E(N+1)$ and $E(N-1)$ fall by $1/(4d)$, while $E(N)$ has no such term. Hence
\begin{equation}
\Delta(-I)=+\frac1{4d},\qquad \Delta(-A)=-\frac1{4d},\qquad \Delta(I-A)=-\frac1{2d}.
\end{equation}
This is the leading order for a charge distribution small compared with $d$. If $d$ is measured to the centroid of the ion's net charge, the finite size enters at order $d^{-3}$. For a polar molecule standing upright this centroid is not the molecule's centre, and with $d$ measured to the centre the correction is of order $d^{-2}$.

For a substrate of dielectric constant $\epsilon$ with a sharp boundary at $z=0$, the inside potential is $t e^{qz}$. Continuity of the potential and of the normal displacement requires $1-g=t$ and $1+g=\epsilon t$, so $g=(\epsilon-1)/(\epsilon+1)$. Each shift is multiplied by this factor, which tends to one for a metal and to zero for no substrate.

\section*{Why the eigenvalues stay behind}

Let $x$ electrons be added to the molecule, with fractional $x$ allowed and negative $x$ meaning removal. A semilocal functional gives a smooth energy along each branch, and the metal changes it by
\begin{equation}
\Delta E(x)=\Delta E(0)+a\,x-\frac{x^2}{4d}.
\end{equation}
Here $a$ is the shift of the relevant orbital in the image field of the neutral molecule's multipoles, including the effect of the molecule's own polarization by that field. It differs between HOMO and LUMO. For a dipole parallel to the surface it is of order $d^{-3}$. For an upright dipole it is of order $d^{-2}$ and need not be small: for upright NaCl with its centre at 6 Å the first-order shifts are 0.1 to 0.25 eV, in the same direction for both levels, and the gap widens by about 0.1 eV. By Janak's theorem the eigenvalue of the orbital being filled is the slope of the energy:
\begin{equation}
\Delta\varepsilon(x)=\frac{d\,\Delta E}{dx}=a-\frac{x}{2d},\qquad \Delta\varepsilon(0)=a .
\end{equation}
The image energy is quadratic in the added charge, so its slope vanishes at neutrality. The functional does contain the image energy, as Hartree electrostatics, and the finite differences show it:
\begin{align}
\Delta E(1)-\Delta E(0)&=a-\frac1{4d},\\
\Delta E(0)-\Delta E(-1)&=a+\frac1{4d}.
\end{align}
What fails is reading the neutral eigenvalues as removal and addition levels.

The exchange-correlation potential supplies no substitute. In a semilocal functional it depends on the density and its derivatives at the same point, and the metal's density at the molecule decays exponentially with distance. It cannot produce a $1/d$ shift.

The exact energy for fractional $x$ is a straight line between integers. Its image part has slope $-1/(4d)$ for added electrons and $+1/(4d)$ for removed ones, so the slope at neutrality jumps by $-1/(2d)$. The exact Kohn-Sham potential need not show this in its own gap. The density of the neutral molecule is almost unchanged, which fixes the potential around it up to a nearly constant offset, and an offset moves both levels together. The narrowing then belongs to the derivative discontinuity, which a smooth functional lacks.

\section*{How $GW$ recovers it}

In $GW$ the metal enters through $W_{\rm ind}(\omega)$. Take an isolated empty level $\varepsilon_j$ and evaluate its self-energy at $\varepsilon_j-\delta$ with $\delta>0$. No pole then obstructs turning the frequency integral onto the imaginary axis:
\begin{align}
\Delta\Sigma_j&=-\frac1{2\pi}\int_{-\infty}^{\infty}\!du\,\frac{W_{\rm ind}(iu)}{iu-\delta}\\
&=\frac1{2\pi}\int_{-\infty}^{\infty}\!du\,\frac{\delta}{\delta^2+u^2}\,W_{\rm ind}(iu)\;\to\;\tfrac12W_{\rm ind}(0).
\end{align}
The odd part of the integrand cancels because $W_{\rm ind}(iu)$ is even, and the Lorentzian tends to $\pi$ times a delta function as $\delta\to0$. An occupied level is approached from above, so $iu-\delta$ becomes $iu+\delta$ and the sign reverses. With $W_{\rm ind}(0)=-1/(2d)$ the shifts are $-1/(4d)$ for empty and $+1/(4d)$ for occupied levels. The frequencies of the metal's modes have dropped out.

For several orbitals, when their energy differences are small compared with the mode energies, the same signs apply term by term (static COHSEX):
\begin{equation}
\Delta\Sigma_j=\tfrac12\Big(\sum_{n\,\rm empty}-\sum_{n\,\rm occ}\Big)(jn|W_{\rm ind}|nj).
\end{equation}
If $W_{\rm ind}$ is nearly constant over the molecule, orthogonality leaves $n=j$ and returns $\mp1/(4d)$.

A solvable case checks this. Let charge $Q$ couple to modes of energy $\omega_m$ through $Qg_m(b_m+b_m^\dagger)$. Completing the square,
\begin{equation}
\omega_m b_m^\dagger b_m+Qg_m(b_m+b_m^\dagger)=\omega_m\Big(b_m^\dagger+\frac{Qg_m}{\omega_m}\Big)\Big(b_m+\frac{Qg_m}{\omega_m}\Big)-\frac{Q^2g_m^2}{\omega_m},
\end{equation}
lowers the energy by $Q^2\sum_m g_m^2/\omega_m$. For modes at 3 and 10 eV, with couplings set to represent $d=6$ Å, diagonalization gives shifts of $\pm0.600$ eV, and the on-shell $GW$ integral agrees for the addition level.

One qualification concerns practice. If the quasiparticle equation is solved once with an unshifted $G$, the self-energy is evaluated below the original level, where it is weaker. With 30\% of the static shift carried by the 3 eV mode and 70\% by the 10 eV mode, the addition shift is then $-0.550$ eV, about 8\% smaller in magnitude than the exact one. The deficit runs from 5\% (all weight at 10 eV) to 15\% (all weight at 3 eV).

\section*{The numbers: NaCl above a conductor}

A NaCl molecule with a chosen bond length of 2.4 Å lies flat above a perfect conductor, treated with PBE in the def2-SVP basis. The images of all its electrons and nuclei act self-consistently. The ions are spin-averaged, with the hole shared equally by the two $\pi$ orbitals of the HOMO. Spin polarization, geometry relaxation, hybridisation and the metal's atomic structure are left out. The basis has no diffuse functions, so the numbers illustrate the law and are not converged values for NaCl. Adding diffuse functions moves the isolated Kohn-Sham gap from 2.60 to 2.94 eV and the total-energy gap from 9.06 to 9.02 eV, and it changes the shifts in the table below by up to 0.012 eV (total energies $+0.583$ and $-0.594$, neutral eigenvalues $-0.014$ and $+0.026$ eV).

At $d=6$ Å the law gives
\begin{equation}
\frac{e^2}{4d}=\frac{14.40}{24}=0.600\ \text{eV}.
\end{equation}
The level shifts, in eV, are:
\begin{center}
\begin{tabular}{lrr}
 & HOMO & LUMO\\
total energies & $+0.586$ & $-0.582$\\
static $GW$ & $+0.598$ & $-0.624$\\
neutral eigenvalues & $-0.008$ & $+0.023$
\end{tabular}
\end{center}
The total-energy gap narrows by 1.168 eV, from 9.06 to 7.89 eV. This is 3\% less than the 1.200 eV of the law. The Kohn-Sham gap, 2.60 eV for the isolated molecule, \emph{widens} by 0.031 eV. At 14 Å the total-energy narrowing is 0.511 eV, against $2\times0.257=0.514$ eV from the law.

The slope argument can be followed in the same data. In the charged states the eigenvalues shift by $+1.182$ eV (hole level of the cation) and $-1.195$ eV (extra electron of the anion), close to $\pm e^2/(2d)=\pm1.200$ eV. Averaging neutral and charged values gives
\begin{equation}
\frac{-0.008+1.182}{2}=0.587,\qquad \frac{0.023-1.195}{2}=-0.586\ \text{eV},
\end{equation}
near the total-energy shifts. The anion side of this agreement depends on the basis. The extra electron of the isolated anion has a positive eigenvalue, $+1.67$ eV, and is held by the finite basis; with diffuse functions its shift becomes $-1.290$ eV and the average $-0.632$ eV, against $-0.594$ eV from total energies. Half an added electron gains 0.139 eV. The quadratic law gives 0.150 eV, reduced by $\tfrac12\times0.023=0.012$ eV from the linear term $a x$; a straight line would give 0.300 eV.

The slight widening comes from the molecule's polarity. Model it as charges $+q_0$ on Na and $-q_0$ on Cl, a distance $R$ apart. An electron on Na has the image energy
\begin{equation}
\frac{q_0}{2d}-\frac{q_0}{\sqrt{4d^2+R^2}}\simeq\frac{q_0R^2}{16d^3}>0,
\end{equation}
and one on Cl has the opposite. The LUMO, mainly on Na, rises and the HOMO, on Cl, falls. The computed widening, 0.031, 0.009 and 0.0025 eV at 6, 9 and 14 Å, follows $d^{-3}$ closely. The point charges explain the sign of the widening and its decay with distance. They leave out the shape of the orbitals and the polarization of the molecule by its image field, so they do not give the different sizes of the two computed shifts.

Adding the neutral eigenvalue shift to the static $GW$ shift gives $+0.590$ and $-0.601$ eV, within 0.02 eV of the total-energy results in this basis. A complete set of empty orbitals would lower the LUMO value by about 0.01 eV. The two routes need not coincide at order $d^{-3}$: COHSEX includes images of transition dipoles, while the total energies include relaxation of the orbitals.

The exponential overlap can also be sized. For a model metal tail with a work function of 4.5 eV and a density of 0.03 Å$^{-3}$ at the image plane, the first-order LUMO shift from local exchange in this basis is $-0.007$ eV at 6 Å and $-0.0001$ eV at 9 Å, where the image shift is still 0.400 eV. Diffuse functions raise the two values to about $-0.013$ and $-0.0007$ eV, still far smaller than the image shift. The complete values are in the numerical output.

\section*{Where the answer stops}

The law needs a molecule whose charge state is well defined. If a level reaches the Fermi energy, charge flows and the neutral reference is lost. If orbitals overlap the metal, levels broaden and hybridise, and the expansion in $1/d$ fails along with the picture of a separate image plane. If molecular excitation energies are not small compared with the metal's mode energies, the terms with $n\neq j$ need the full frequency dependence of $W_{\rm ind}$.

\section*{Calculated quantities}
\begin{verbatim}
Coulomb constant e2 = 14.3996 eV A
Surface model: k_TF = 2.0 1/A, width = 0.15 A
Centroid of induced charge z0 = -0.378 A
W at z = 4 A: computed -1.6460, -e2/2(z-z0) -1.6447 eV
W at z = 8 A: computed -0.8595, -e2/2(z-z0) -0.8594 eV
Modes at 3 and 10 eV, d = 6 A
Exact shifts: removal +0.6000, addition -0.6000 eV
GW addition shift, on shell: -0.5999 eV
GW addition shift, one-shot root: -0.5502 eV
NaCl bond length (chosen) = 2.4 A
Isolated KS levels: HOMO -4.781, LUMO -2.186 eV
Isolated KS gap = 2.595 eV
Isolated total-energy IP 9.396, EA 0.336 eV
Isolated total-energy gap = 9.060 eV
Metal tail: work function 4.5 eV, density 0.03 1/A^3
--- d = 6 A: e2/4d = 0.6000 eV; shifts HOMO, LUMO:
  total energy       +0.5861, -0.5822 eV
  static GW (COHSEX) +0.5979, -0.6240 eV
  KS, neutral        -0.0075, +0.0234 eV
  KS, charged state  +1.1824, -1.1950 eV
  metal tail in v_x  -1.8e-04, -6.9e-03 eV
  gap change: KS +0.0309, total energy -1.1684 eV
  half electron added: PBE image energy -0.1387 eV
  quadratic law -0.1500, linear law -0.3000 eV
  LUMO weight behind the image plane = 1.8e-05 (no unit)
--- d = 9 A: e2/4d = 0.4000 eV; shifts HOMO, LUMO:
  total energy       +0.3958, -0.3940 eV
  static GW (COHSEX) +0.3994, -0.4069 eV
  KS, neutral        -0.0022, +0.0071 eV
  KS, charged state  +0.7946, -0.7967 eV
  metal tail in v_x  -1.2e-06, -1.0e-04 eV
  gap change: KS +0.0093, total energy -0.7898 eV
--- d = 14 A: e2/4d = 0.2571 eV; shifts HOMO, LUMO:
  total energy       +0.2560, -0.2554 eV
  static GW (COHSEX) +0.2570, -0.2589 eV
  KS, neutral        -0.0006, +0.0019 eV
  KS, charged state  +0.5128, -0.5131 eV
  metal tail in v_x  -5.3e-11, -3.6e-08 eV
  gap change: KS +0.0025, total energy -0.5114 eV
\end{verbatim}
